# The MYEGA viscosity law from Adam-Gibbs relaxation and two-state constraints: a program that tests the result

```python
# Result under test: the MYEGA viscosity law
#   log10 eta = L + (K/T) exp(C/T)
#             = L + (12-L)(Tg/T) exp[(m/(12-L)-1)(Tg/T-1)]
# from Adam-Gibbs relaxation with two-state topological constraints.
# eta: viscosity (Pa s); L: log10 of its high-temperature limit;
# Tg: temperature where eta = 1e12 Pa s; m: fragility, the slope of log10 eta
# against Tg/T at Tg; H = k C: energy to break a constraint;
# OMEGA: configurations of a freed mode, also the weight of the broken state;
# dmu: barrier per atom of a cooperative region, whose least entropy is k ln 2.
import itertools
import numpy as np
from scipy.constants import k as KB, e as QE
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

KEV = KB / QE
LN10 = np.log(10.0)
OMEGA = 2
L_INF = -3.0


def myega(T, Tg, m, L=L_INF):
    d = 12.0 - L
    return L + d * (Tg / T) * np.exp((m / d - 1.0) * (Tg / T - 1.0))


def broken_fraction(x):
    w = OMEGA * np.exp(-x)
    return w / (1.0 + w)


def constraint_entropy(x):
    # total entropy per constraint in units of k, mixing part included
    return np.log1p(OMEGA * np.exp(-x)) + x * broken_fraction(x)


# ---- test: enumerate all microstates of 3 atoms with 9 constraints ----
# state 0 = intact, states 1..OMEGA = configurations of the freed mode
x_test = 2.2
states = np.array(list(itertools.product(range(OMEGA + 1), repeat=9)))
broken = states > 0
prob = np.exp(-x_test * broken.sum(axis=1))
prob /= prob.sum()
f_enum = (prob * broken.sum(axis=1)).sum() / 3
s_total = -(prob * np.log(prob)).sum() / 3
mask_id = broken @ (2 ** np.arange(9))
mask_prob = np.bincount(mask_id, weights=prob)
s_mixing = -(mask_prob * np.log(mask_prob)).sum() / 3
assert np.isclose(f_enum, 3 * broken_fraction(x_test), rtol=1e-10)
assert np.isclose(s_total, 3 * constraint_entropy(x_test), rtol=1e-10)
assert np.isclose(s_total - s_mixing, f_enum * np.log(OMEGA), rtol=1e-10)

# ---- test: sum over cooperative regions of size z*, z*+1, ... ----
z_t, a_t = 7.3, 0.6
direct = sum(np.exp(-(z_t + j) * a_t) for j in range(200))
assert np.isclose(direct, np.exp(-z_t * a_t) / (1 - np.exp(-a_t)), rtol=1e-10)


# ---- test: a microscopic model, its Tg and m measured numerically ----
def micro_log_eta(T, H, dmu, dilute):
    x = H / (KEV * T)
    p = OMEGA * np.exp(-x) if dilute else broken_fraction(x)
    z_star = np.log(2.0) / (3 * p * np.log(OMEGA))
    return L_INF + z_star * dmu / (KEV * T * LN10)


H_t, dmu_t, h = 0.25, 0.03, 1e-4
for dilute in (True, False):
    def curve(T):
        return micro_log_eta(T, H_t, dmu_t, dilute)
    Tg_t = brentq(lambda T: curve(T) - 12.0, 200.0, 2000.0, xtol=1e-10)
    m_t = (curve(Tg_t / (1 + h)) - curve(Tg_t / (1 - h))) / (2 * h)
    T_grid = Tg_t * np.linspace(1.1, 1.6, 11)
    law = myega(T_grid, Tg_t, m_t)
    rel = np.abs((curve(T_grid) - law) / (law - L_INF))
    if dilute:
        assert rel.max() < 1e-5          # finite-difference error in m only
        K_micro = dmu_t * np.log(2.0) / (LN10 * KEV * 3 * OMEGA * np.log(OMEGA))
        K_seen = (12 - L_INF) * Tg_t * np.exp(-(m_t / (12 - L_INF) - 1))
        assert np.isclose(K_micro, K_seen, rtol=1e-5)
    else:
        assert rel.max() > 1e-4          # the full two-state law does differ
        assert np.all(rel < OMEGA * np.exp(-H_t / (KEV * T_grid)))

# ---- worked example: rough values in the regime of Ge-Sb-Te alloys ----
Tg, m, Tm = 400.0, 90.0, 900.0
hop, dh, G_inf, xi = 0.3e-9, 0.12, 1.0e10, 0.8
delta = 12.0 - L_INF
C = (m / delta - 1) * Tg
K = delta * Tg * np.exp(-C / Tg)
H = KEV * C


def log_eta(T):
    return L_INF + K / T * np.exp(C / T)


def activation(T):
    return KEV * LN10 * K * (1 + C / T) * np.exp(C / T)


for T in (400.0, 600.0, 900.0):
    b, db = 1 / T, 1e-4 / T
    slope = (log_eta(1 / (b + db)) - log_eta(1 / (b - db))) / (2 * db)
    assert np.isclose(KEV * LN10 * slope, activation(T), rtol=1e-5)
    assert np.isclose(log_eta(T), myega(T, Tg, m), rtol=1e-10)
assert np.isclose(activation(Tg), KEV * Tg * m * LN10, rtol=1e-10)


def f_dilute(T):
    return 3 * OMEGA * np.exp(-C / T)


def z_star(T):
    return np.log(2.0) / (f_dilute(T) * np.log(OMEGA))


dmu = LN10 * delta * KEV * Tg / z_star(Tg)
T_single = C / np.log(3 * OMEGA)
assert np.isclose(z_star(T_single), 1.0)


# ---- growth law: master equation for an interface hopping by one layer ----
def interface_moments(drive, time=5.0, half=40):
    n = 2 * half + 1
    gen = np.zeros((n, n))
    for i in range(n - 1):
        gen[i + 1, i] += 1.0
        gen[i, i] -= 1.0
        gen[i, i + 1] += np.exp(-drive)
        gen[i + 1, i + 1] -= np.exp(-drive)
    pos = np.arange(n) - half
    occ = expm(gen * time)[:, half]
    mean = occ @ pos
    return mean / time, (occ @ pos**2 - mean**2) / time


assert np.isclose(interface_moments(0.44)[0], 1 - np.exp(-0.44), rtol=1e-8)
assert np.isclose(interface_moments(0.0)[1], 2.0, rtol=1e-8)  # so rate = D/a^2


def growth(T):
    D = KB * T / (3 * np.pi * hop * 10 ** log_eta(T))
    return D / hop * (1 - np.exp(-dh * (1 - T / Tm) / (KEV * T)))


best = minimize_scalar(lambda T: -np.log(growth(T)), bounds=(450, 895),
                       method="bounded")
T_scan = np.linspace(450, 895, 891)
assert abs(T_scan[np.argmax(growth(T_scan))] - best.x) < 1.0


# ---- neglected: saturation and mixing entropy, refitted to same L, Tg, m ----
def refitted(entropy):
    def log_slope(x):
        s = 1e-4
        return -(np.log(entropy(x * (1 + s))) - np.log(entropy(x * (1 - s)))) / (2 * s)
    xg = brentq(lambda x: log_slope(x) - (m / delta - 1), 4.0, 9.0)
    return lambda T: L_INF + delta * Tg / T * entropy(xg) / entropy(xg * Tg / T)


saturated = refitted(broken_fraction)
with_mixing = refitted(constraint_entropy)
for alt in (saturated, with_mixing):
    m_alt = (alt(Tg / (1 + h)) - alt(Tg / (1 - h))) / (2 * h)
    assert np.isclose(alt(Tg), 12.0) and np.isclose(m_alt, m, rtol=1e-5)


def denominator_shift(T):
    # change of log10 eta, relative to Tg, from the Adam-Gibbs denominator
    return np.log10((1 - np.exp(-dmu / (KEV * T))) / (1 - np.exp(-dmu / (KEV * Tg))))


# ---- neglected: network slightly off isostatic (n0 = 3) ----
# n0 = 3 is an assumption of the model, not established for Ge-Sb-Te alloys:
# counting bonds by the 8-N rule gives n0 of about 3.67 for Ge2Sb2Te5
def f_network(T, n0):
    return 3 - n0 * (1 - broken_fraction(C / T))


def network_log_eta(T, n0):
    return L_INF + K * 3 * OMEGA / (T * f_network(T, n0))


n_low, n_high = 2.999, 3.001
T_zero = C / np.log(3 * OMEGA / (n_high - 3))
assert np.isclose(brentq(lambda T: f_network(T, n_high), 150, 350), T_zero, rtol=1e-8)
E_floor = KEV * LN10 * K * 3 * OMEGA / (3 - n_low)
b, db = 1 / 100.0, 1e-5
E_num = KEV * LN10 * (network_log_eta(1 / (b + db), n_low)
                      - network_log_eta(1 / (b - db), n_low)) / (2 * db)
assert np.isclose(E_num, E_floor, rtol=2e-3)   # thermal part not yet quite zero


# ---- neglected: loss of equilibrium in a melt-quench ----
def glass_log_eta(T, Tf):
    return L_INF + K / T * np.exp(C / Tf)   # constraints frozen in at Tf


def frozen_temperature(rate):
    def rhs(cooled, y):
        T = Tm - cooled
        tau = 10 ** glass_log_eta(T, y[0]) / G_inf
        return [-(y[0] - T) / (rate * tau)]
    sol = solve_ivp(rhs, (0, Tm - 300.0), [Tm], method="Radau",
                    rtol=1e-7, atol=1e-6)
    assert sol.success
    return sol.y[0, -1]


Tf_fast, Tf_slow = frozen_temperature(1e10), frozen_temperature(1e9)
decades = log_eta(Tf_slow) - log_eta(Tf_fast)
assert abs(decades - 1.0) < 0.25   # eta(Tf) times rate is only roughly constant

# ---- printed numbers ----
print(f"inputs: Tg = {Tg:.0f} K, m = {m:.0f}, L = {L_INF:.0f}, Tm = {Tm:.0f} K")
print(f"inputs: hop a = {hop*1e9:.1f} nm, heat of fusion = {dh:.2f} eV/atom")
print(f"inputs: shear modulus = {G_inf/1e9:.0f} GPa, Omega = g = {OMEGA}")
print(f"C = {C:.1f} K, K = {K:.3f} K, H = {H:.4f} eV")
print(f"barrier per atom dmu = {dmu:.4f} eV")
print(f"cooperative size falls to one atom at {T_single:.0f} K")
for T in (400.0, 450.0, 500.0, 600.0, 700.0, 900.0):
    print(f"T = {T:.0f} K: log10(eta/Pa s) = {log_eta(T):.3f}, "
          f"E = {activation(T):.3f} eV, f = {f_dilute(T):.4f}, z* = {z_star(T):.2f}")
for T in (500.0, 600.0, 700.0, 800.0):
    print(f"growth speed at {T:.0f} K = {growth(T):.3e} m/s")
print(f"largest growth speed = {growth(best.x):.3f} m/s at {best.x:.0f} K")
print("neglected effects:")
for T in (400.0, 600.0, 900.0):
    print(f"g exp(-H/kT) at {T:.0f} K = {100*OMEGA*np.exp(-C/T):.2f} percent")
for T in (500.0, 600.0, 900.0):
    print(f"shift of log10 eta at {T:.0f} K: saturation {saturated(T)-log_eta(T):+.3f}, "
          f"saturation and mixing {with_mixing(T)-log_eta(T):+.3f}, "
          f"denominator {denominator_shift(T):+.3f}")
for n0 in (n_low, n_high):
    for T in (400.0, 600.0):
        shift = network_log_eta(T, n0) - network_log_eta(T, 3.0)
        print(f"n0 = {n0:.3f}: shift of log10 eta at {T:.0f} K = {shift:+.3f}")
print(f"n0 = {n_high:.3f}: floppy modes vanish at {T_zero:.1f} K")
print(f"n0 = {n_low:.3f}: low-temperature activation energy = {E_floor:.1f} eV")
for T in (500.0, 600.0):
    gain = 10 ** ((1 - xi) * (log_eta(T) - log_eta(Tm)))
    print(f"decoupling D ~ eta^-{xi:.1f} from Tm: growth at {T:.0f} K times {gain:.2f}")
print(f"fictive temperature after 1e10 K/s = {Tf_fast:.1f} K")
print(f"fictive temperature after 1e9 K/s = {Tf_slow:.1f} K")
print(f"log10 eta(Tf) rises by {decades:.3f} for ten times slower cooling")
print(f"glass quenched at 1e10 K/s, before any ageing: log10(eta/Pa s) at 400 K = "
      f"{glass_log_eta(400.0, Tf_fast):.2f}, equilibrium {log_eta(400.0):.2f}")
print("no test failed")
```

Output:

```
inputs: Tg = 400 K, m = 90, L = -3, Tm = 900 K
inputs: hop a = 0.3 nm, heat of fusion = 0.12 eV/atom
inputs: shear modulus = 10 GPa, Omega = g = 2
C = 2000.0 K, K = 40.428 K, H = 0.1723 eV
barrier per atom dmu = 0.0481 eV
cooperative size falls to one atom at 1116 K
T = 400 K: log10(eta/Pa s) = 12.000, E = 7.143 eV, f = 0.0404, z* = 24.74
T = 450 K: log10(eta/Pa s) = 4.650, E = 3.719 eV, f = 0.0705, z* = 14.19
T = 500 K: log10(eta/Pa s) = 1.415, E = 2.190 eV, f = 0.1099, z* = 9.10
T = 600 K: log10(eta/Pa s) = -1.111, E = 0.974 eV, f = 0.2140, z* = 4.67
T = 700 K: log10(eta/Pa s) = -1.994, E = 0.539 eV, f = 0.3446, z* = 2.90
T = 900 K: log10(eta/Pa s) = -2.585, E = 0.239 eV, f = 0.6502, z* = 1.54
growth speed at 500 K = 2.225e-04 m/s
growth speed at 600 K = 6.796e-02 m/s
growth speed at 700 K = 4.019e-01 m/s
growth speed at 800 K = 5.549e-01 m/s
largest growth speed = 0.571 m/s at 779 K
neglected effects:
g exp(-H/kT) at 400 K = 1.35 percent
g exp(-H/kT) at 600 K = 7.13 percent
g exp(-H/kT) at 900 K = 21.67 percent
shift of log10 eta at 500 K: saturation +0.040, saturation and mixing +0.097, denominator -0.049
shift of log10 eta at 600 K: saturation +0.062, saturation and mixing +0.137, denominator -0.094
shift of log10 eta at 900 K: saturation +0.064, saturation and mixing +0.126, denominator -0.212
n0 = 2.999: shift of log10 eta at 400 K = -0.367
n0 = 2.999: shift of log10 eta at 600 K = -0.009
n0 = 3.001: shift of log10 eta at 400 K = +0.386
n0 = 3.001: shift of log10 eta at 600 K = +0.009
n0 = 3.001: floppy modes vanish at 229.9 K
n0 = 2.999: low-temperature activation energy = 48.1 eV
decoupling D ~ eta^-0.8 from Tm: growth at 500 K times 6.31
decoupling D ~ eta^-0.8 from Tm: growth at 600 K times 1.97
fictive temperature after 1e10 K/s = 483.4 K
fictive temperature after 1e9 K/s = 468.3 K
log10 eta(Tf) rises by 0.944 for ten times slower cooling
glass quenched at 1e10 K/s, before any ageing: log10(eta/Pa s) at 400 K = 3.33, equilibrium 12.00
no test failed
```
